**Adjacent terrace-width correlation in the strong-repulsion limit**

For fluctuating surface steps that all repel as A/x², the correlation of adjacent terrace widths tends to ρ₁ = Cin(4π)/(2 Cin(2π)) − 1 = −0.3612 when Ab/(kT)² is large. Here A is the repulsion strength, b the step stiffness, kT the thermal energy, and Cin(z) the integral of (1 − cos t)/t from 0 to z. The program asserts that the closed form of the spring sum agrees with direct summation, and that the correlations agree with quadrature over the summed springs. It also asserts agreement with a numerical Hessian of a 120-step ring, checks the thermal average of one mode against a discretized line, and checks that the proposed ground state has the predicted local energy at two configurations of four steps. Random tridiagonal matrices test the limit without a harmonic expansion: at β = 200 they give −0.358 with standard error 0.004, where β = 1 + √(1 + 4Ab/(kT)²). Nearest-neighbour springs alone give −1/3, and point particles in place of lines give −0.094. For the worked example, with Ab/(kT)² = 2.81, the sampled correlation is −0.340 with standard error 0.003, and the width spread is 3.07 nm, against 3.84 nm in the harmonic limit.

## Program and output

```python
"""
Result under test: for fluctuating surface steps that all repel pairwise as
A/x^2 (energy per length), the correlation of adjacent terrace widths tends to
    rho_1 = Cin(4 pi) / (2 Cin(2 pi)) - 1      (about -0.36)
when A*b/(kT)^2 -> infinity.
Symbols: b = step stiffness, L = mean terrace width, q = phase per step,
K(q) = stiffness of the array against a displacement wave,
Cin(z) = integral_0^z (1-cos t)/t dt, reduced repulsion = A*b/(kT)^2,
beta = 1 + sqrt(1 + 4*reduced repulsion), exponent of the equal-y position law.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import circulant, eigh_tridiagonal
from scipy.special import sici

pi = np.pi


def cin(z):
    return 0.0 if z == 0 else np.euler_gamma + np.log(z) - sici(z)[1]


def rho_formula(r):
    return (cin(2*pi*(r + 1)) - 2*cin(2*pi*r)
            + cin(2*pi*(r - 1))) / (2*cin(2*pi))


def rho_quadrature(displacement_power, r=1):
    """Width correlation from the power spectrum of step displacements."""
    top = quad(lambda q: (1 - np.cos(q))*np.cos(r*q)*displacement_power(q),
               0, pi, epsabs=1e-11, epsrel=1e-10, limit=200)[0]
    bottom = quad(lambda q: (1 - np.cos(q))*displacement_power(q),
                  0, pi, epsabs=1e-11, epsrel=1e-10, limit=200)[0]
    return top/bottom


def spring_sum(q, reach):
    r = np.arange(1, reach + 1)
    # 2 sin^2 avoids cancellation in 1-cos at small q
    return np.sum(2*np.sin(q*r/2)**2 / r**4)


rho_limit = rho_formula(1)
variance_factor = cin(2*pi)/pi**2

# --- Lattice sum against its closed form ---
for q in (0.3, 1.7, pi, 5.1):
    assert abs(spring_sum(q, 20000) - q**2*(2*pi - q)**2/48) < 1e-10

# --- Correlations: spectrum built from the explicit neighbour sum ---
for r in (1, 2, 3):
    direct = rho_quadrature(lambda q: 1/np.sqrt(spring_sum(q, 2000)), r)
    assert abs(direct - rho_formula(r)) < 1e-5
rho_reach = {R: rho_quadrature(lambda q: 1/np.sqrt(spring_sum(q, R)))
             for R in (1, 2, 5)}
assert abs(rho_reach[1] + 1/3) < 1e-8
rho_points = rho_quadrature(lambda q: 1/(q*(2*pi - q))**2)

# --- Hessian from differences of the full ring energy (A = L = 1) ---
n_ring = 120
upper = np.triu_indices(n_ring, 1)


def ring_energy(x):
    d = x[upper[0]] - x[upper[1]]
    return np.sum((pi/n_ring)**2 / np.sin(pi*d/n_ring)**2)


h = 1e-3
row = np.zeros(n_ring)
for j in range(1, n_ring):
    for s0 in (1, -1):
        for sj in (1, -1):
            x = np.arange(n_ring, dtype=float)
            x[0] += s0*h
            x[j] += sj*h
            row[j] += s0*sj*ring_energy(x)/(4*h*h)
row[0] = -row[1:].sum()          # a rigid shift costs no energy
hessian = circulant(row)
hessian = (hessian + hessian.T)/2
stiff, modes = np.linalg.eigh(hessian)
q_ring = 2*pi*np.arange(1, n_ring)/n_ring
expected = np.sort((q_ring*(2*pi - q_ring)/2)**2)
assert np.max(np.abs(stiff[1:]/expected - 1)) < 1e-3
covariance = (modes[:, 1:]/(2*np.sqrt(stiff[1:]))) @ modes[:, 1:].T
difference = np.roll(np.eye(n_ring), 1, axis=1) - np.eye(n_ring)
width_cov = difference @ covariance @ difference.T
ring_variance = width_cov[0, 0]
ring_rho = width_cov[0, 1]/width_cov[0, 0]
# finite ring: corrections of order 1/n_ring^2
assert abs(ring_rho - rho_limit) < 1e-3
assert abs(ring_variance/variance_factor - 1) < 1e-3

# --- Thermal average of one line mode, from a discretized line ---
b_test, k_test, kt_test = 1.3, 0.7, 0.9
decay = np.sqrt(k_test/b_test)
points, dy = 1000, 0.03/decay
line = np.zeros(points)
line[0] = 2*b_test/dy + k_test*dy
line[1] = line[-1] = -b_test/dy
line_variance = kt_test*np.linalg.inv(circulant(line))[0, 0]
assert abs(line_variance/(kt_test/(2*np.sqrt(b_test*k_test))) - 1) < 5e-4

# --- Ground state of the transfer operator's generator: constant local energy ---
lam, n_small = 2.3, 4


def ground_state(x):
    i, j = np.triu_indices(n_small, 1)
    return np.prod(np.abs(np.sin(pi*(x[i] - x[j])/n_small))**lam)


def local_energy(x):
    i, j = np.triu_indices(n_small, 1)
    psi, kinetic = ground_state(x), 0.0
    for m in range(n_small):
        e = np.zeros(n_small)
        e[m] = 1e-3
        kinetic -= (ground_state(x + e) - 2*psi
                    + ground_state(x - e))/(2*1e-6*psi)
    pair = (pi/n_small)**2/np.sin(pi*(x[i] - x[j])/n_small)**2
    return kinetic + lam*(lam - 1)*pair.sum()


ground_energy = (pi/n_small)**2*lam**2*n_small*(n_small**2 - 1)/6
for x in ([0.0, 0.8, 2.1, 3.0], [0.1, 1.3, 2.0, 3.2]):
    assert abs(local_energy(np.array(x))/ground_energy - 1) < 1e-3

# --- Worked example, nm and eV ---
L, b, A, T = 10.0, 0.3, 0.1, 1200.0
row_along, row_across, step_length = 0.4, 0.3, 1000.0
kT = constants.k*T/constants.e
reduced = A*b/kT**2
beta_example = 1 + np.sqrt(1 + 4*reduced)
sigma_harmonic = L*np.sqrt(variance_factor/np.sqrt(reduced))

# --- Full inverse-square problem by tridiagonal random matrices ---
rng = np.random.default_rng(12345)
n_matrix = 300


def sample_widths(beta, samples):
    """Width variance/L^2, adjacent correlation and its standard error."""
    edge = np.sqrt(2*beta*n_matrix)
    keep = slice(n_matrix//4, 3*n_matrix//4)
    widths = []
    for _ in range(samples):
        diagonal = rng.normal(size=n_matrix)
        off = np.sqrt(rng.chisquare(beta*np.arange(n_matrix - 1, 0, -1))/2)
        ev = eigh_tridiagonal(diagonal, off, eigvals_only=True,
                              lapack_driver='sterf')
        t = np.clip(ev[keep]/edge, -1, 1)
        level = n_matrix*(0.5 + (t*np.sqrt(1 - t*t) + np.arcsin(t))/pi)
        widths.append(np.diff(level))
    w = np.array(widths)
    w = w/w.mean() - 1
    var = np.mean(w**2, axis=1)
    cov = np.mean(w[:, 1:]*w[:, :-1], axis=1)
    rho = cov.mean()/var.mean()
    error = np.std(cov - rho*var, ddof=1)/(var.mean()*np.sqrt(samples))
    return var.mean(), rho, error


sampled = {beta: sample_widths(beta, count) for beta, count in
           ((2.0, 300), (beta_example, 600), (20.0, 300), (200.0, 300))}
var_200, rho_200, err_200 = sampled[200.0]
reduced_200 = 100.0*99.0
# allowance: four standard errors plus small finite-beta and size effects
assert abs(rho_200 - rho_limit) < 4*err_200 + 0.003
assert abs(var_200*np.sqrt(reduced_200)/variance_factor - 1) < 0.04
assert sampled[2.0][1] - rho_limit > 4*sampled[2.0][2]
var_ex, rho_ex, err_ex = sampled[beta_example]
sigma_ex = L*np.sqrt(var_ex)

# --- Size of neglected effects for the example ---


def kappa(q):
    return np.sqrt(A/b)*q*(2*pi - q)/(2*L**2)


rho_cutoff = rho_quadrature(
    lambda q: np.arctan(pi/(row_along*kappa(q)))/kappa(q))
rho_finite = rho_quadrature(
    lambda q: 1/(np.tanh(kappa(q)*step_length/2)*kappa(q)))
rho_rows = ((rho_ex*sigma_ex**2 - row_across**2/12)
            / (sigma_ex**2 + row_across**2/6))
bias_spring = 0.1*6*A/L**4
rho_bias = rho_quadrature(lambda q: 1/np.sqrt(
    b*kappa(q)**2 + 2*bias_spring*(1 - np.cos(q))))
slope_square = kT*kappa(pi)/b

print(f"Cin(2 pi) = {cin(2*pi):.6f} (dimensionless)")
print(f"Cin(4 pi) = {cin(4*pi):.6f} (dimensionless)")
print(f"adjacent correlation, strong limit = {rho_limit:.6f}")
print(f"second-neighbour correlation, strong limit = {rho_formula(2):.6f}")
print(f"third-neighbour correlation, strong limit = {rho_formula(3):.6f}")
print(f"variance factor Cin(2 pi)/pi^2 = {variance_factor:.6f}")
for R, value in rho_reach.items():
    print(f"adjacent correlation, springs to neighbour {R} = {value:.6f}")
print(f"adjacent correlation, point particles = {rho_points:.6f}")
print(f"ring of {n_ring} steps, numerical Hessian: rho = {ring_rho:.6f}")
print(f"same ring: variance factor = {ring_variance:.6f}")
for beta, (v, rho, err) in sampled.items():
    print(f"sampling beta = {beta:.3f}: variance/L^2 = {v:.5f}, "
          f"rho = {rho:.4f}, standard error = {err:.4f}")
print(f"example: mean terrace width L = {L:.1f} nm")
print(f"example: step stiffness b = {b:.2f} eV/nm")
print(f"example: repulsion A = {A:.2f} eV nm")
print(f"example: temperature T = {T:.0f} K")
print(f"example: thermal energy kT = {kT:.5f} eV")
print(f"example: reduced repulsion A b/(kT)^2 = {reduced:.4f}")
print(f"example: exponent beta = {beta_example:.4f}")
print(f"example: width spread, harmonic = {sigma_harmonic:.3f} nm")
print(f"example: width spread, sampled = {sigma_ex:.3f} nm")
print(f"example: adjacent correlation, sampled = {rho_ex:.4f}")
print(f"example: finite-repulsion shift of rho = {rho_ex-rho_limit:+.4f}")
print(f"example: collision length at q = pi = {1/kappa(pi):.2f} nm")
print(f"atomic spacing along step = {row_along:.2f} nm")
print(f"shift of rho by atomic cutoff = {rho_cutoff-rho_limit:+.5f}")
print(f"step length, periodic ends = {step_length:.0f} nm")
print(f"shift of rho by finite length = {rho_finite-rho_limit:+.5f}")
print(f"atomic row spacing across step = {row_across:.2f} nm")
print(f"shift of rho by rounding to rows = {rho_rows-rho_ex:+.5f}")
print(f"shift of rho by 10% extra near spring = {rho_bias-rho_limit:+.5f}")
print(f"mean-square slope scale over the collision length = {slope_square:.5f}")
print("all assertions hold")
```

It prints:

```
Cin(2 pi) = 2.437653 (dimensionless)
Cin(4 pi) = 3.114357 (dimensionless)
adjacent correlation, strong limit = -0.361198
second-neighbour correlation, strong limit = -0.056322
third-neighbour correlation, strong limit = -0.023719
variance factor Cin(2 pi)/pi^2 = 0.246986
adjacent correlation, springs to neighbour 1 = -0.333333
adjacent correlation, springs to neighbour 2 = -0.353256
adjacent correlation, springs to neighbour 5 = -0.360187
adjacent correlation, point particles = -0.094005
ring of 120 steps, numerical Hessian: rho = -0.361262
same ring: variance factor = 0.246974
sampling beta = 2.000: variance/L^2 = 0.17933, rho = -0.3060, standard error = 0.0038
sampling beta = 4.496: variance/L^2 = 0.09447, rho = -0.3401, standard error = 0.0028
sampling beta = 20.000: variance/L^2 = 0.02376, rho = -0.3523, standard error = 0.0038
sampling beta = 200.000: variance/L^2 = 0.00245, rho = -0.3579, standard error = 0.0040
example: mean terrace width L = 10.0 nm
example: step stiffness b = 0.30 eV/nm
example: repulsion A = 0.10 eV nm
example: temperature T = 1200 K
example: thermal energy kT = 0.10341 eV
example: reduced repulsion A b/(kT)^2 = 2.8055
example: exponent beta = 4.4960
example: width spread, harmonic = 3.840 nm
example: width spread, sampled = 3.074 nm
example: adjacent correlation, sampled = -0.3401
example: finite-repulsion shift of rho = +0.0211
example: collision length at q = pi = 35.10 nm
atomic spacing along step = 0.40 nm
shift of rho by atomic cutoff = +0.00026
step length, periodic ends = 1000 nm
shift of rho by finite length = +0.00292
atomic row spacing across step = 0.30 nm
shift of rho by rounding to rows = -0.00025
shift of rho by 10% extra near spring = +0.00215
mean-square slope scale over the collision length = 0.00982
all assertions hold
```
